# Valley Splitting of Silicon at a Sharp Oxide Interface

An electron in silicon is pressed against a flat oxide by a uniform electric field. Its two lowest valleys lie at wave numbers $\pm k_0$ along the interface normal $z$. The abrupt oxide mixes them and splits the ground level by an energy $E_{VS}$. The problem is to find how this splitting depends on the field and on the Bloch phases of the two valleys, and then to ask how far a first-order result can be trusted when the oxide barrier is several electronvolts high.

**Conventions.** Silicon fills $z>0$. The potential added to the crystal Hamiltonian $H_0$ is
$$V(z)=U_0\ (z<0),\qquad V(z)=eEz\ (z>0),$$
with $e>0$ and $E>0$. The Bloch functions $\phi_\pm$ at $\pm k_0$ satisfy $\phi_-=\phi_+^*$ by time reversal, and the mean of $|\phi_\pm|^2$ over a crystal cell is 1. The longitudinal mass is $m$, the lattice constant is $a$, and the atomic layers are spaced by $d=a/4$. Spin is left out. Energies are in eV or meV and lengths in nm.

## (a) Reduce the splitting to one integral

*Write the valley states as a slow envelope times a Bloch function and find the splitting to first order in the coupling between valleys.*

**Solution.** Take $\psi_\pm=F(z)\phi_\pm$ with one real envelope, $\int F^2dz=1$, obeying
$$-\frac{\hbar^2}{2m}F''+VF=\varepsilon F. \tag{1}$$
If the wave numbers in $F$ are small beside both $k_0$ and the distance $2\pi/a-k_0$ from a valley to the zone boundary, then $\psi_+$ and $\psi_-$ are built from separate sets of crystal wave numbers. They are orthogonal, and $H_0$, which is diagonal in crystal wave number, does not connect them. The coupling comes from $V$ alone:
$$\Delta=\langle\psi_+|V|\psi_-\rangle=\int V F^2P\,dz,\qquad P(z)=\overline{\phi_+^*\phi_-}=\overline{(\phi_+^*)^2}, \tag{2}$$
where the bar is an average over the plane at height $z$.

Time reversal makes the diagonal energies equal, so the matrix to diagonalize is
$$\begin{pmatrix}\varepsilon&\Delta\\ \Delta^*&\varepsilon\end{pmatrix},\qquad \varepsilon_{1,2}=\varepsilon\mp|\Delta|,\qquad E_{VS}=2|\Delta|.$$
The lower state is $(\psi_+-e^{-i\arg\Delta}\psi_-)/\sqrt2$, so $\arg\Delta$, the valley phase, fixes where its fast oscillation sits relative to the interface.

The separation of wave numbers is approximate. In the barrier $F\propto e^{\kappa z}$ with $\kappa=\sqrt{2m(U_0-\varepsilon)}/\hbar$, and the jump of $F''$ at the step gives $F$ a tail at large wave numbers. The first-order treatment needs $\kappa\ll k_0$. How small the ratio must be depends on the Bloch functions: if their overlap is small, the condition is stricter.

## (b) Eliminate the barrier height

*Show that the field fixes the product $U_0F(0)^2$, and identify the dominant part of $\Delta$.*

**Solution.** Multiply (1) by $F'$ and integrate over all $z$. The terms $F'F''=(F'^2)'/2$ and $FF'=(F^2)'/2$ integrate to zero, leaving $\int V(F^2)'dz=0$. The barrier contributes $U_0F(0)^2$. In the well, integration by parts gives
$$eE\int_0^\infty z(F^2)'dz=-eE\int_0^\infty F^2dz .$$
Hence
$$U_0F(0)^2=eE\,w,\qquad w=\int_0^\infty F^2dz\simeq1. \tag{3}$$
The step pushes the electron back with the mean force that the field exerts on it. A higher barrier reduces the density at the interface in proportion.

For a hard wall, the same multiplication on $z>0$ with $F(0)=0$ gives $\hbar^2F'(0)^2/4m-eE/2=0$, or
$$F'(0)^2=\frac{2m\,eE}{\hbar^2}. \tag{4}$$

Now split (2) at the interface. For a Fourier component $e^{iKz}$ of $P$, the barrier part is of order $U_0F(0)^2/|K|\simeq eE/|K|$. The well part is $eE\int_0^\infty g\,e^{iKz}dz$ with $g=zF^2$. Repeated integration by parts expands it in the derivatives of $g$ at $z=0$:
$$g=0,\quad g'=F^2,\quad g''=4FF'=4\kappa F^2,\quad g'''\simeq6F'^2 .$$
Let $\ell=(\hbar^2/2m\,eE)^{1/3}$ be the envelope length, so that $F'(0)^2\simeq1/\ell^3$. Relative to the barrier part, the successive terms have sizes
$$\frac{eE}{U_0|K|},\qquad \frac{4\kappa\,eE}{U_0K^2},\qquad \frac{6}{(|K|\ell)^3}.$$
With $|K|=2k_0$, the field of part (g) and a 3 eV step, each is below $10^{-3}$. For a step of only 0.1 to 0.3 eV the first term is larger, up to about one percent, and $w$ itself drops below 1: by (3), $1-w=eE\,w/2\kappa U_0$, about 8% for 0.1 eV and 1.4% for 0.3 eV. The smooth field potential therefore couples the valleys very little directly. The field acts by pressing the electron onto the step. With (3),
$$\Delta\simeq eE\int_{-\infty}^0P(z)\,dz, \tag{5}$$
where the decay $e^{2\kappa z}$ of $F^2$, slow on the scale of $P$, makes the integral converge.

## (c) Use the Bloch phases

*Evaluate (5) from the symmetry of the diamond lattice.*

**Solution.** Silicon is mapped onto itself by a screw operation $S$, a quarter turn about $z$ with an advance $d$. Reflection in a vertical mirror plane of the crystal turns $S$ into the screw $S'$ of opposite rotation and equal advance. The conduction state at $k_0$ is nondegenerate, so $S$ multiplies it by a phase $\lambda$, and $S'$, being the mirror image, by the same $\lambda$. In the product $SS'$ the rotations cancel. What remains is a lattice translation with $z$ component $2d$, whose Bloch phase is $e^{2ik_0d}$. Thus $\lambda^2=e^{2ik_0d}$. Rotations and sideways shifts do not affect a planar average, so with $\theta=k_0d$
$$P(z+d)=e^{-2i\theta}P(z). \tag{6}$$

This removes a possible slow part of $P$. In the Fourier series $P=\sum_mC_me^{-i(2k_0+2\pi m/a)z}$, equation (6) requires $e^{-i\pi m/2}=1$, so $m$ is a multiple of 4. The term $m=-2$, which would oscillate slowly for $k_0$ near $2\pi/a$, is absent. The same symmetry keeps the two valleys apart across the zone boundary, so the treatment remains usable when the wave numbers in $F$ are not very small beside $2\pi/a-k_0$, as in part (g).

Define the overlap of opposite-valley Bloch functions in the layer next to silicon,
$$p=\frac1d\int_{-d}^0P\,dz,\qquad |p|\le1 .$$
The bound holds because $|P|\le\overline{|\phi_+|^2}$, whose mean over one layer is 1. By (6), the layer $j$ steps deeper contributes $pd\,e^{2i\theta j}$, and
$$\int_{-\infty}^0P\,dz=pd\sum_{j=0}^\infty e^{2i\theta j}=\frac{pd}{1-e^{2i\theta}}=\frac{i\,e^{-i\theta}}{2\sin\theta}\,pd,$$
since $1-e^{2i\theta}=-2i\,e^{i\theta}\sin\theta$. Therefore
$$\boxed{\Delta=eE\,d\,p\,\frac{i\,e^{-ik_0d}}{2\sin k_0d},\qquad E_{VS}=\frac{eE\,d\,|p|}{|\sin k_0d|}} \tag{7}$$

The splitting is linear in the field and does not contain $U_0$. The numerator measures the coupling in one layer. The denominator measures how successive layers cancel through their relative phase $2k_0d$. If $\sin k_0d\to0$ while $p$ stays fixed, the layers add in phase and (7) diverges. The decay in the barrier then has to be kept in the sum, so this derivation also requires $\kappa d\ll|\sin k_0d|$.

A useful limit is a featureless Bloch function, $P=e^{-2ik_0z}$. Then $|p|=|\sin\theta|/\theta$ and $E_{VS}=eE/k_0$: the layer spacing drops out, as it must when the crystal has no visible layers.

## (d) A chain with two valleys and a hard wall

*An oxide has $\kappa\sim k_0$, so (7) needs a check that does not assume a weak step. Take one orbital per layer, for which $|p|=1$, and find the boundary condition on the envelopes at a hard wall.*

**Solution.** In this part and the next two, lengths are in units of $d$; write $c=\cos\theta$, $s=\sin\theta$. Let $(\Sigma\psi)_n=\psi_{n+1}+\psi_{n-1}$ and
$$H_0=u(\Sigma-2c)^2,\qquad E(k)=4u(\cos k-c)^2,$$
with $u>0$. The minima are at $k=\pm\theta$. Since $\cos(\theta+q)-c=-sq-cq^2/2+\dots$,
$$E(\pm\theta+q)=Bq^2\pm Cq^3+\dots,\quad B=4us^2=\frac{\hbar^2}{2md^2},\quad C=4usc. \tag{8}$$

Let the semiconductor occupy $n\ge1$. Hopping reaches two sites, so cutting the chain is the same as setting $\psi_0=\psi_{-1}=0$. Near the wall the envelopes are linear, with corrections of relative order $(d/\ell)^2$:
$$\psi_n=(a_++b_+n)e^{i\theta n}+(a_-+b_-n)e^{-i\theta n}.$$
The condition at $n=0$ gives $a_-=-a_+$. The condition at $n=-1$ is
$$(a_+-b_+)e^{-i\theta}+(a_--b_-)e^{i\theta}=0,$$
so $-2is\,a_+=b_+e^{-i\theta}+b_-e^{i\theta}$. Multiplying by $i/2s$ gives $a=Lb$ with
$$L=\frac{i}{2s}\begin{pmatrix}e^{-i\theta}&e^{i\theta}\\-e^{-i\theta}&-e^{i\theta}\end{pmatrix}
=\begin{pmatrix}\tfrac12+\tfrac{ic}{2s}&\tfrac{ie^{i\theta}}{2s}\\-\tfrac{ie^{-i\theta}}{2s}&\tfrac12-\tfrac{ic}{2s}\end{pmatrix}. \tag{9}$$
The value of each envelope at the wall depends on the slopes of both. This is the valley coupling.

## (e) From boundary condition to energy

*Find the splitting for the potential $fn$, where $f=eEd$.*

**Solution.** With $q=-i\,d/dn$, so that $q^3=i\,d^3/dn^3$, equation (8) gives
$$-BF_\pm''\pm iCF_\pm'''+fnF_\pm=\varepsilon F_\pm .$$
Compare with the normalized hard-wall solution $A$, for which $-BA''+fnA=\varepsilon_0A$ and $A(0)=0$. To leading order $F_\pm=\beta_\pm A$. Multiply the equation for $F_\pm$ by $A$, that for $A$ by $F_\pm$, subtract and integrate over $n>0$:
$$(\varepsilon-\varepsilon_0)\beta_\pm=-B\,[AF_\pm'-A'F_\pm]_0^\infty\pm iC\beta_\pm\int_0^\infty AA'''dn .$$
The bracket equals $A'(0)F_\pm(0)$, and $F_\pm(0)=A'(0)(L\beta)_\pm$. Equation (4) reads $A'(0)^2=f/B$ here, so the first term is $-f(L\beta)_\pm$. For the second,
$$\int_0^\infty AA'''dn=-\int_0^\infty A'A''dn=\tfrac12A'(0)^2=\frac{f}{2B},\qquad \frac{C}{2B}=\frac{c}{2s}.$$
The cubic term of the band cancels the imaginary diagonal of $L$:
$$(\varepsilon-\varepsilon_0)\beta=-f\begin{pmatrix}\tfrac12&\tfrac{ie^{i\theta}}{2s}\\-\tfrac{ie^{-i\theta}}{2s}&\tfrac12\end{pmatrix}\beta. \tag{10}$$
The matrix is Hermitian, as an energy must be. Its eigenvalues differ by $f/|s|$, which is (7) with $|p|=1$, now for an infinitely high wall. The two valley combinations meet the wall at slightly different effective positions, and a displacement in a uniform field costs energy in proportion to the field.

## (f) A step of any height

*Replace the wall by a step $U_0$ on the sites $n\le0$.*

**Solution.** At the band minimum, neglecting $\varepsilon$ beside $U_0$, barrier solutions $\lambda^n$ obey $u(\lambda+1/\lambda-2c)^2=-U_0$, or
$$\lambda+1/\lambda=2c\pm i\sqrt{U_0/u}.$$
Those decaying into the barrier have $\lambda=\mu,\mu^*$ with $|\mu|>1$. The equation at $n=0$ reaches up to $n=2$ and that at $n=1$ reaches down to $n=-1$, so the barrier and well forms must agree on the four sites $-1,0,1,2$. A combination of $\mu^n$ and $\mu^{*n}$ is recognized by
$$\psi_{n+2}-(\mu+\mu^*)\psi_{n+1}+|\mu|^2\psi_n=0,\qquad n=-1,0. \tag{11}$$
Let $g(\lambda)=(\lambda-\mu)(\lambda-\mu^*)$ and $z_\pm=e^{\pm i\theta}$. Inserting one term $(a+bn)z^n$ of the well form into the left side of (11) gives
$$z^n\left[(a+bn)g(z)+b\,z g'(z)\right].$$
Hence $\tilde a_\pm=a_\pm g(z_\pm)+b_\pm z_\pm g'(z_\pm)$ and $\tilde b_\pm=b_\pm g(z_\pm)$ satisfy the hard-wall conditions, $\tilde a=L\tilde b$. Solving for $a$,
$$L'_{+-}=L_{+-}\frac{g(e^{-i\theta})}{g(e^{i\theta})},\qquad L'_{\pm\pm}=L_{\pm\pm}-\frac{z_\pm g'(z_\pm)}{g(z_\pm)}. \tag{12}$$

The polynomial $g$ has real coefficients, so numerator and denominator in the first expression are complex conjugates and their ratio has modulus 1. The diagonal correction is real: on the unit circle $E(k)+U_0=u|g(e^{ik})|^2/|\mu|^2$, and $E'(\theta)=0$ makes
$$\frac{d}{dk}\ln|g|^2=-2\,\mathrm{Im}\frac{zg'}{g}=0 .$$
Being real, it is the same for both valleys and shifts both levels together. So in this chain, to leading order in the field,
$$E_{VS}=\frac{eEd}{|\sin k_0d|}\quad\text{for any }U_0,$$
provided the level is bound well below the step, $\varepsilon\ll U_0$, and the entries of $L'$ are small beside $\ell/d$. In the coupling between the valleys, the barrier height changes only the phase.

For a weak step $\mu\to e^{i\theta}(1+\kappa d)$, so $g(z_+)\to-2is\kappa d\,z_+$ and the ratio in (12) tends to $-e^{-2i\theta}$. Then $\Delta=-fL'_{+-}=f\,ie^{-i\theta}/2s$, which is (7) with $p=1$, phase included.

Direct diagonalization of long chains with $f=10^{-7}u$, for steps of $0.5u$, $5u$ and $50u$ and for a hard wall, gave splittings within $8\times10^{-7}$ of the law, relative to it. The phase factor of $L'_{+-}$ was reproduced to within 0.002.

## (g) Silicon under an oxide

*Evaluate the first-order splitting at 0.2 MV/cm, and compare the chain with a barrier of roughly 3 eV.*

**Solution.** The Bloch functions come from a local empirical pseudopotential with 137 plane waves, $a=0.543$ nm and form factors $-0.21$, 0.04 and 0.08 Ry. It leaves out spin-orbit coupling, nonlocality and the atomic structure of the oxide. It gives $k_0=0.853\,(2\pi/a)=9.87$ nm$^{-1}$ and $m=0.87\,m_e$, hence $k_0d=1.340$ and $\sin k_0d=0.973$. With $eE=20$ meV/nm and $d=0.1358$ nm,
$$eEd=2.715\ \text{meV},\qquad \frac{eEd}{\sin k_0d}=2.79\ \text{meV}.$$
This is the result for one orbital per layer. For an interface midway between atomic layers the calculated overlap is $|p|=0.107$, so the first-order formula gives
$$E_{VS}=2.79\times0.107=0.30\ \text{meV}\quad(72\ \text{GHz}).$$

The basis is not quite converged: with several hundred plane waves $k_0$ becomes $0.854\,(2\pi/a)$, $|p|$ becomes 0.105 and $E_{VS}$ 0.29 meV (71 GHz), a shift of about 2%.

The formula holds only for a low step. A step of height $U_0$ also mixes in Bloch states away from the two minima, whose overlaps need not be small. Such states lie low: the next conduction band, only about half an eV above the valley at $k_0$, is the branch of the opposite valley folded back across the zone boundary. Because $|p|\simeq0.1$ is small, even weak mixing changes the splitting noticeably, so $U_0$ has to stay well below a few tenths of an eV. In this pseudopotential the mixing raises the splitting above the first-order value (2) by about 13% for a 0.1 eV step and by about 50% for 0.3 eV. At this field the electron's own level under such a step is already near 0.05 eV, which leaves little room. The 0.30 meV is therefore a guide to the size of the splitting under a low step, not a precise value.

The small overlap can be traced. A featureless Bloch function would give $|p|=0.973/1.340=0.73$. The leading Fourier weight of $P$ is $C_0=-0.160$ instead of 1, which alone lowers this to 0.116; the weaker components account for the rest. Sliding the mathematical step within a layer moves $|p|$ between 0.107 and 0.127, a spread of up to 19% above the value used. Because $|p|$ is small, it is also sensitive to the form factors: another reasonable set can shift it by tens of percent.

The envelope length is $\ell=1.30$ nm, the lowest level lies at 61 meV, and the next subband of the same two valleys is 45 meV higher, far above the splitting. Linearity holds well: for the one-orbital chain with a 3 eV step, the full splitting exceeds the law by 0.03% at 0.05 MV/cm and 0.10% at 0.4 MV/cm.

The valley phase does depend on the barrier. In the chain, to leading order in the field, it is $+13^\circ$ in the limit of a vanishing step, from (7), $-7^\circ$ for 3 eV and $-13^\circ$ for a hard wall. Corrections of order $d/\ell$, a few degrees at 0.2 MV/cm, are left out.

## (h) Where the estimate is weak

*Judge the first-order step for a real barrier, the effect of an atomic terrace, and the relation to devices.*

**Solution.** Neglecting $\varepsilon$ beside $U_0$, $\kappa/k_0=0.84$, which is not small. Part (f) covers one orbital per layer, but silicon has structured Bloch functions. With several orbitals the boundary matrix is still independent of the field at leading order, so the splitting stays linear in $E$, but its coefficient can change. To size this, the term $\sigma\,\tau_z+t\sin(kd)\,\tau_y$ was added to the chain, with Pauli matrices $\tau$ acting on two orbitals per layer. For $(\sigma,t)=(1,1)u$ and $(0.5,1.5)u$ the overlaps are 0.72 and 0.32. A step of $0.01u$ reproduces (7) to 0.1%. The oxide step, $4.8u$, gives 0.91 and 0.85 of the first-order value. These figures do not carry over to silicon, whose overlap is much smaller than either. Its first-order term is largely cancelled, so a correction of ordinary size can exceed it, and the splitting under a high barrier may differ from 0.30 meV by a large factor, which this model does not determine.

The model itself also has a limit. A 3 eV step added to the silicon Hamiltonian is larger than the silicon gap of about 1.1 eV (0.82 eV in this pseudopotential), so the barrier side would have valence states at the electron's energy. A real oxide has none there. The value 0.30 meV is therefore a first-order estimate for a low step, not a prediction for an oxide.

An atomic step on the interface matters too. Moving the interface by one layer multiplies $\Delta$ by $e^{-2ik_0d}$, by (6), a phase change of $154^\circ$ in magnitude. If the electron covers two such terraces equally, with its in-plane envelope unchanged,
$$\left|\frac{1+e^{-2ik_0d}}{2}\right|=|\cos k_0d|=0.23,$$
and 0.30 meV falls to 0.07 meV. For a fixed in-plane envelope, equal coverage gives the largest reduction. In a wide dot the step also mixes valley and orbital states, and the splitting can then fall further. The terraces differ in energy by $eEd=2.7$ meV, which favours one of them, so an electron in a dot often covers them unequally and its splitting is reduced less. With these first-order values, the flat-interface splitting is above the thermal energy at 1 K, 0.086 meV, and the stepped one is below it. At 300 K, where $k_BT=26$ meV, neither is resolved.

Consider a high-k gate stack in which a thin SiO$_2$ interlayer touches the silicon. Equation (7) contains the field in the silicon, not the permittivity of the layers above. It leaves out the electron's own image charge, which does depend on those layers. The image force pushes the electron away from a thick SiO$_2$ layer and pulls it towards a dielectric of higher permittivity than silicon. At 0.2 MV/cm it can reach some tens of percent of the applied force, and it changes the pressure on the step accordingly. Measured splittings in silicon quantum dots under an oxide are roughly a few tenths of a meV. The estimate falls in that range, but given the uncontrolled coefficient this does not validate it. Real interfaces break the assumption of flatness, and the terrace example shows that this alone can change the result by a factor of four. Three further assumptions can be checked at this field: that the other valleys stay higher, that the oxide does not break down, and that tunnelling through it is weak. The valleys with the light mass along $z$ start 41 meV higher. The oxide field is 0.6 MV/cm, against a breakdown field of roughly 10 MV/cm. The tunnelling exponent through 5 nm of oxide, with a rough mass of $0.5\,m_e$, is at least 58. A 1 nm interlayer would by itself supply about a fifth of that, so in such a stack the high-k layer has to provide much of the barrier against leakage. The main computed values are listed in the numerical output below.

## Calculated quantities

```
lattice constant 0.543 nm, layer spacing d 0.13575 nm
form factors V3, V8, V11 (Ry): -0.21, 0.04, 0.08
plane waves 137
k0 = 0.8529 (2pi/a) = 9.869 1/nm
masses (m_e): longitudinal 0.872, transverse 0.184
k0*d = 1.3397 rad, sin = 0.9734
valley phase per layer 2*k0*d = 153.5 deg
Fourier weights of P: m=0 -0.1603, m=-4 -0.0168, m=4 0.0042
forbidden slow weight (m=+-2) 6.9e-14
|p|, interface midway between layers 0.1068
|p| range over interface position 0.1068 to 0.1268
chain test: worst modulus error 7.6e-07, worst phase error 1.5e-03 (slope 1e-7 u per layer)
field 0.20 MV/cm, eE 20.0 meV/nm, barrier 3.0 eV
chain hopping u 0.6255 eV, U0/u 4.796
envelope length 1.297 nm, lowest level 60.7 meV
next subband above it 45.4 meV
kappa 8.29 1/nm, kappa/k0 0.840
eE*d 2.7150 meV
E_VS, one orbital per layer (|p|=1) 2.7891 meV
E_VS, silicon Bloch functions 0.2979 meV = 72.0 GHz
E_VS per field, silicon 1.490 meV per MV/cm
valley phase arg(Delta), chain, 3 eV step: -6.6 deg
valley phase arg(Delta), chain, hard wall: -13.2 deg
full chain at 0.05 MV/cm: 0.6975 meV, law 0.6973 meV, ratio 1.0003
full chain at 0.10 MV/cm: 1.3952 meV, law 1.3946 meV, ratio 1.0005
full chain at 0.20 MV/cm: 2.7910 meV, law 2.7891 meV, ratio 1.0007
full chain at 0.40 MV/cm: 5.5838 meV, law 5.5783 meV, ratio 1.0010
probability in barrier, chain at 0.20 MV/cm: 2.69e-04
two-orbital chain |p| 0.715: full/first-order, weak step 0.9993, oxide step 0.9147
two-orbital chain |p| 0.322: full/first-order, weak step 0.9990, oxide step 0.8504
equal terraces one layer apart: factor 0.2290, E_VS 0.0682 meV
transverse-mass ladder lies higher by 41.2 meV
thermal energy: 1 K 0.0862 meV, 300 K 25.85 meV
oxide field 0.60 MV/cm (permittivity ratio 3.0)
tunnelling exponent at least 58.9 for 5 nm oxide, mass 0.5 m_e
```
